\section{The K factor and the damping limit: scaling}

Let $N$ be the carrier density, $S$ the photon density in the mode volume, $J$ the pump rate per volume and $\Gamma$ the confinement factor. With linear recombination, no spontaneous emission into the mode and gain compressed by $1+\varepsilon S$,
\begin{equation}
\begin{aligned}
\dot N&=J-\frac{N}{\tau_n}-\frac{v_g a(N-N_0)S}{1+\varepsilon S},\\
\dot S&=\frac{\Gamma v_g a(N-N_0)S}{1+\varepsilon S}-\frac{S}{\tau_p}.
\end{aligned}
\end{equation}
Linearise about the lasing state, where $\Gamma v_g a(N-N_0)=(1+\varepsilon S)/\tau_p$. Define $s=\varepsilon S$ and the compression time $\tau_\varepsilon=\varepsilon/(v_g a)$. The determinant and minus the trace of the Jacobian are
\begin{equation}
\begin{aligned}
\omega_R^2&=\frac{s}{1+s}\,\frac{1}{\tau_p}\left(\frac1{\tau_\varepsilon}+\frac1{\tau_n}\right),\\
\gamma&=\frac1{\tau_n}+\frac{s}{1+s}\left(\frac1{\tau_\varepsilon}+\frac1{\tau_p}\right).
\end{aligned}
\end{equation}
Eliminating $s$, with $\omega_R=2\pi f_R$, gives
\begin{equation}
\gamma=\gamma_0+Kf_R^2,\quad \gamma_0=\frac1{\tau_n},\quad
K=4\pi^2\,\frac{\tau_p+\tau_\varepsilon}{1+\tau_\varepsilon/\tau_n}.
\end{equation}
For $\tau_\varepsilon\ll\tau_n$, $K\to4\pi^2[\tau_p+\varepsilon/(v_g a)]$, with leading relative correction $-\tau_\varepsilon/\tau_n$.

\subsection*{Dimensionless form}

The current response is $H=\omega_R^2/(\omega_R^2-\omega^2+i\omega\gamma)$; the 3 dB point is defined by $|H|^2=1/2$. With $\kappa=K/4\pi^2$ as the unit of time, two groups remain, $u=(\kappa\omega_R)^2$ and $g=\kappa\gamma_0$. Then $X=(\kappa\omega_{3\mathrm{dB}})^2$ is the positive root of
\begin{equation}
X^2-\left[2u-(g+u)^2\right]X-u^2=0 .
\end{equation}
For $g\ll1$, expanding the root gives three regimes:
\begin{equation}
\sqrt X\simeq
\begin{cases}
\dfrac ug\left[1+\dfrac{(1-g)u}{g^2}\right], & u\ll g^2,\\
\sqrt{(1+\sqrt2)u}\left[1-\dfrac{\sqrt2\,(g+u)^2}{8u}\right], & g^2\ll u\ll1,\\
1+\dfrac{1-g}{u}, & u\gg1.
\end{cases}
\end{equation}
The leading terms cross at $u=(1+\sqrt2)g^2$ and $u=\sqrt2-1$.

\subsection*{Maximum bandwidth}

Setting $dX/du=0$ in the quadratic gives $X=u/(g+u-1)$. For $g=0$, substitution back leaves the single solution $u=X=2$, that is $\gamma=\sqrt2\,\omega_R$. It is the maximum, since $X\to0$ at small $u$ and $X\to1$ at large $u$. Differentiating the quadratic with respect to $g$ there gives $dX/dg=-2$, so to first order in $g$
\begin{equation}
f_{3\mathrm{dB,max}}\simeq\frac{2\sqrt2\,\pi}{K}-\frac{\gamma_0}{2\sqrt2\,\pi},
\qquad 2\sqrt2\,\pi=8.886.
\end{equation}

For $\tau_n\to\infty$, $u<(\tau_p+\tau_\varepsilon)^2/(\tau_p\tau_\varepsilon)$. This bound is at least 4, so the optimum is reachable, at $\varepsilon S=2\tau_p\tau_\varepsilon/(\tau_p^2+\tau_\varepsilon^2)$. In the same limit,
\begin{equation}
f_{3\mathrm{dB,max}}\simeq
\begin{cases}
\dfrac{1}{\sqrt2\,\pi\tau_p}\left(1-\dfrac{\tau_\varepsilon}{\tau_p}\right), & \tau_\varepsilon\ll\tau_p,\\
\dfrac{v_g a}{\sqrt2\,\pi\varepsilon}\left(1-\dfrac{\tau_p}{\tau_\varepsilon}\right), & \tau_\varepsilon\gg\tau_p.
\end{cases}
\end{equation}
The crossover is at $\varepsilon=v_g a\tau_p$.

\subsection*{Numbers for a model laser}

Consider a model bulk InGaAsP laser at 1300 nm with assumed parameters: group index 4, $a$ = 3 × 10⁻¹⁶ cm$^2$, $\varepsilon$ = 2 × 10⁻¹⁷ cm$^3$, $\tau_p$ = 2 ps and $\tau_n$ = 1 ns.

\begin{itemize}
\item The compression time is 8.90 ps, longer than $\tau_p$; the crossover value of $\varepsilon$ is 4.50 × 10⁻¹⁸ cm$^3$.
\item $K$ = 0.426 ns, and the maximum bandwidth is 20.7 GHz, including a reduction of 0.113 GHz from $\gamma_0$.
\item The regime crossings lie at $f_R$ = 0.247 GHz and 9.49 GHz.
\item For $\tau_n\to\infty$, the optimum lies at $S$ = 2.14 × 10¹⁶ cm$^{-3}$, and $u$ stays below 6.67.
\end{itemize}